# Coupled mode-space equations and the condition for mode decoupling: verification in Python

```python
# Result under test: for H = -(hbar^2/2mx) d2/dx2 + h(x), with
# h(x) = -(hbar^2/2mz) d2/dz2 + V(x,z) and hard walls at z = 0 and z = t,
# the local modes xi_n(z;x), h xi_n = E_n xi_n, have amplitudes phi_n(x) obeying
#   -(hbar^2/2mx) [phi'' + 2 a phi' + b phi] + E_n phi = E phi,
#   a_mn = <xi_m|d xi_n/dx>,  b_mn = <xi_m|d2 xi_n/dx2> = (a' + a a)_mn,
# and the modes decouple if and only if V(x,z) = U(x) + W(z).
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import airy

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/2m0, eV nm^2

# Rough typical parameters of a thin silicon film between SiO2 layers
thickness = 5.0
mass_x, mass_z = 0.19, 0.92
barrier = 0.25
field_MVcm = 0.5
slope = field_MVcm * 0.1            # e times field, eV/nm
width = 4.0                         # Gaussian g(x) = exp(-(x/width)^2)
cx, cz = KIN / mass_x, KIN / mass_z

# Transverse grid: sine-function discrete variable representation
nz = 20
index = np.arange(1, nz + 1)
sine = np.sqrt(2 / (nz + 1)) * np.sin(np.pi * np.outer(index, index) / (nz + 1))
zc = thickness * index / (nz + 1) - thickness / 2      # measured from mid-film
box = (np.pi * index / thickness)**2
kinetic_unit = (sine * box) @ sine.T

half_length, dx = 20.0, 0.05
xs = np.linspace(-half_length, half_length, int(round(2 * half_length / dx)) + 1)


def g(x):
    return np.exp(-(x / width)**2)


def dg(x):
    return -2 * x / width**2 * g(x)


def v_gate(x):
    return g(x) * (barrier + slope * zc)


def dv_gate(x):
    return dg(x) * (barrier + slope * zc)


def v_separable(x):
    return g(x) * barrier + slope * zc


def v_even(x):
    return 0.04 * g(x) * zc**2


def dv_even(x):
    return 0.04 * dg(x) * zc**2


def local_modes(potential, x, reference=None):
    levels, vectors = np.linalg.eigh(cz * kinetic_unit + np.diag(potential(x)))
    if reference is not None:
        vectors = vectors * np.sign(np.sum(vectors * reference, axis=0))
    return levels, vectors


def coupling(levels, vectors, dv):
    gap = levels[None, :] - levels[:, None]
    np.fill_diagonal(gap, np.inf)
    return (vectors.T * dv) @ vectors / gap


def transmit(lower, diag, upper, lead, levels, energy):
    """Flux transmission and reflection matrices between open lead modes.
    Solves lower_j f_(j-1) + diag_j f_j + upper_j f_(j+1) = 0."""
    c = 1 + dx**2 * (levels - energy) / (2 * cx)
    is_open = np.abs(c) < 1
    root = np.sqrt(np.abs(1 - c**2))
    lam = np.where(is_open, c + 1j * root, c - root)
    outgoing = (lead * lam) @ lead.T
    step = outgoing
    total = np.eye(len(levels), dtype=complex)
    for j in range(len(diag) - 1, 0, -1):
        step = -np.linalg.solve(diag[j] + upper[j] @ step, lower[j])
        total = total @ step
    incoming = lead[:, is_open] * (1 / lam - lam)[is_open]
    first = np.linalg.solve(diag[0] + upper[0] @ step + lower[0] @ outgoing,
                            -lower[0] @ incoming)
    t_amp = (lead.T @ total @ first)[is_open]
    r_amp = (lead.T @ first)[is_open] - np.eye(is_open.sum())
    speed = root[is_open]
    ratio = speed[:, None] / speed[None, :]
    return np.abs(t_amp)**2 * ratio, np.abs(r_amp)**2 * ratio


def full_grid(potential, energy):
    eye = np.eye(nz)
    ones = np.broadcast_to(eye, (len(xs), nz, nz))
    diag = np.array([-2 * eye - dx**2 / cx * (cz * kinetic_unit
                     + np.diag(potential(x)) - energy * eye) for x in xs])
    levels, lead = local_modes(potential, xs[0])
    return transmit(ones, diag, ones, lead, levels, energy)


# ---- Couplings: differentiated eigenvectors against the derived formulas ----
x0, h = -3.0, 0.01
e0, c0 = local_modes(v_gate, x0)
ep, cp = local_modes(v_gate, x0 + h, c0)
em, cm = local_modes(v_gate, x0 - h, c0)
a_direct = c0.T @ (cp - cm) / (2 * h)
b_direct = c0.T @ (cp - 2 * c0 + cm) / h**2
a0 = coupling(e0, c0, dv_gate(x0))
a_slope = (coupling(ep, cp, dv_gate(x0 + h))
           - coupling(em, cm, dv_gate(x0 - h))) / (2 * h)
assert np.max(np.abs(a_direct - a0)) < 1e-4
assert np.max(np.abs(b_direct - (a_slope + a0 @ a0))) < 1e-4
assert np.max(np.abs(a0)) > 0.01

# Variance of dV/dx in the lowest mode, by quadrature on the continuous mode
coefficients = sine.T @ c0[:, 0]


def mode_density(z):
    return 2 / thickness * (coefficients @ np.sin(np.pi * index * z / thickness))**2


def dv_point(z):
    return dg(x0) * (barrier + slope * (z - thickness / 2))


mean = quad(lambda z: dv_point(z) * mode_density(z), 0, thickness)[0]
variance = quad(lambda z: (dv_point(z) - mean)**2 * mode_density(z), 0, thickness)[0]
weighted = np.sum(a_direct[:, 0]**2 * (e0[0] - e0)**2)
assert abs(weighted / variance - 1) < 2e-3
assert abs((ep[0] - em[0]) / (2 * h) - mean) < 1e-5

# Lowest level at the gate centre against the Airy-function solution
length = (cz / slope)**(1 / 3)


def airy_condition(energy):
    s0 = (-thickness / 2 - energy / slope) / length
    s1 = (thickness / 2 - energy / slope) / length
    ai0, _, bi0, _ = airy(s0)
    ai1, _, bi1, _ = airy(s1)
    return ai0 * bi1 - ai1 * bi0


centre_levels, _ = local_modes(v_gate, 0.0)
guess = centre_levels[0] - barrier
airy_level = brentq(airy_condition, guess - 0.002, guess + 0.002)
assert abs(airy_level - guess) < 1e-5

# Parity can remove one coupling although V does not separate
ee, ce = local_modes(v_even, x0)
a_even = coupling(ee, ce, dv_even(x0))
assert abs(a_even[0, 1]) < 1e-10 and abs(a_even[0, 2]) > 1e-3

# ---- Separable potential: no mode mixing on the full two-dimensional grid ----
energy_sep = 0.22
t_sep, r_sep = full_grid(v_separable, energy_sep)
off_sep = np.max(np.abs(t_sep - np.diag(np.diag(t_sep))))
assert len(t_sep) >= 2 and off_sep < 1e-10
sep_level = local_modes(v_separable, xs[0])[0][0]
k_sep = np.sqrt((energy_sep - sep_level) / cx)
start = np.exp(1j * k_sep * half_length)
wave = solve_ivp(lambda x, y: [y[1], (sep_level + barrier * g(x) - energy_sep) / cx * y[0]],
                 (half_length, -half_length), [start, 1j * k_sep * start],
                 method="DOP853", rtol=1e-9, atol=1e-11).y[:, -1]
t_line = 1 / abs((wave[0] + wave[1] / (1j * k_sep)) / 2)**2
assert abs(t_line - t_sep[0, 0]) < 3e-3      # second-order grid error in x

# ---- Gate potential: coupled mode equations against the full grid ----
all_levels, all_a = [], []
vectors = None
for x in xs:
    levels, vectors = local_modes(v_gate, x, vectors)
    all_levels.append(levels)
    all_a.append(coupling(levels, vectors, dv_gate(x)))
all_levels, all_a = np.array(all_levels), np.array(all_a)
all_b = np.gradient(all_a, dx, axis=0) + all_a @ all_a


def mode_space(count, energy, coupled=True):
    eye = np.eye(count)
    a = all_a[:, :count, :count] * coupled
    b = all_b[:, :count, :count] * coupled
    shift = (all_levels[:, :count] - energy) / cx
    diag = -2 * eye + dx**2 * (b - shift[:, :, None] * eye)
    return transmit(eye - dx * a, diag, eye + dx * a, eye,
                    all_levels[0, :count], energy)[0]


energies = [0.20, 0.24, 0.30]
results = []
worst, mixing = 0.0, 0.0
for energy in energies:
    t_full, r_full = full_grid(v_gate, energy)
    assert np.max(np.abs(t_full.sum(0) + r_full.sum(0) - 1)) < 1e-7
    t_modes = mode_space(nz, energy)
    t_plain = mode_space(nz, energy, coupled=False)
    worst = max(worst, np.max(np.abs(t_full - t_modes)))
    mixing = max(mixing, np.max(np.abs(t_full - np.diag(np.diag(t_full)))))
    results.append((energy, t_full, t_modes, t_plain))
assert worst < 3e-3                          # second-order grid error in x
assert mixing > 0.01

# ---- Separable box, but mass varying with z or a tilted mass tensor ----
nbx, nbz, box_length = 16, 8, 20.0


def sine_matrices(count, size):
    u = (np.arange(4000) + 0.5) / 4000
    n = np.arange(1, count + 1)[:, None]
    f, df = np.sqrt(2) * np.sin(np.pi * n * u), np.sqrt(2) * np.pi * n * np.cos(np.pi * n * u)
    return (f * (u - 0.5)) @ f.T / 4000, f @ df.T / 4000 / size


_, grad_x = sine_matrices(nbx, box_length)
position_z, grad_z = sine_matrices(nbz, thickness)
kx_energy = np.diag(cx * (np.pi * np.arange(1, nbx + 1) / box_length)**2)
kz_energy = np.diag(cz * (np.pi * np.arange(1, nbz + 1) / thickness)**2)
base = np.kron(kx_energy, np.eye(nbz)) + np.kron(np.eye(nbx), kz_energy)
base_levels = np.sort(np.diag(base))[:10]
mass_variation, tilt = 0.4, 1.0
varied = base + np.kron(kx_energy, mass_variation * position_z)
tilted = base - 2 * KIN * tilt * np.kron(grad_x, grad_z)
shift_varied = np.max(np.abs(np.linalg.eigvalsh(varied)[:10] - base_levels))
shift_tilted = np.max(np.abs(np.linalg.eigvalsh(tilted)[:10] - base_levels))
assert shift_varied > 1e-4 and shift_tilted > 1e-4

# ---- Effects neglected by the model; all inputs are rough typical values ----
temperature = 300.0
kt = const.k * temperature / const.e
oxide_barrier, oxide_mass, oxide_thickness = 3.1, 0.5, 1.5
hard = cz * box[0]


def finite_wall(energy):
    k = np.sqrt(energy / cz)
    kappa = np.sqrt((oxide_barrier - energy) * oxide_mass / KIN)
    return k * np.tan(k * thickness / 2) / mass_z - kappa / oxide_mass


soft = brentq(finite_wall, 1e-4, hard * 0.9999)
kappa_ox = np.sqrt((oxide_barrier - soft) * oxide_mass / KIN)
transparency = np.exp(-2 * kappa_ox * oxide_thickness)
alpha = 0.5
k_factor = np.sqrt(1 + alpha * (energies[-1] - hard))


def valley_densities(mu, ladder_heavy, ladder_light):
    unit = const.m_e * kt * const.e / (np.pi * const.hbar**2) * 1e-4
    heavy = 2 * mass_x * unit * np.logaddexp(0, (mu - ladder_heavy) / kt).sum()
    light = (4 * np.sqrt(mass_x * mass_z) * unit
             * np.logaddexp(0, (mu - ladder_light) / kt).sum())
    return heavy, light


doping = 1e20
sheet = doping * thickness * 1e-7
light_lead = KIN / mass_x * box
fermi = brentq(lambda mu: sum(valley_densities(mu, cz * box, light_lead)) - sheet, -0.5, 1.0)
light_share = valley_densities(fermi, cz * box, light_lead)[1] / sheet
light_centre = np.linalg.eigvalsh(KIN / mass_x * kinetic_unit + np.diag(v_gate(0.0)))
channel = sum(valley_densities(fermi, centre_levels, light_centre))
channel_field = const.e * channel * 1e4 / (2 * 11.7 * const.epsilon_0) / 1e8
mobility = 200.0
tau = mobility * 1e-4 * mass_x * const.m_e / const.e
speed = np.sqrt(2 * (energies[1] - hard) * const.e / (mass_x * const.m_e))
free_path = speed * tau * 1e9
fwhm = 2 * width * np.sqrt(np.log(2))
gap = 1.1
window = barrier + slope * thickness / 2 - gap

# ---- Printed numbers ----
print(f"Film thickness {thickness:.1f} nm; masses x {mass_x}, z {mass_z} m0")
print(f"Barrier U0 {barrier:.2f} eV; gate field {field_MVcm:.1f} MV/cm")
print(f"Gaussian width {width:.1f} nm; full width at half height {fwhm:.2f} nm")
print("Lead subbands 1-4 (eV):", np.round(all_levels[0, :4], 4))
print("Gate-centre subbands 1-4 (eV):", np.round(centre_levels[:4], 4))
print(f"Highest value of subband 1 along x: {all_levels[:, 0].max():.4f} eV")
print(f"At x = {x0:.1f} nm: a_21 {abs(a0[1, 0]):.4f}, a_31 {abs(a0[2, 0]):.4f} 1/nm (moduli)")
print(f"  b_11 {b_direct[0, 0]:.5f} 1/nm^2")
print(f"  variance of dV/dx, mode 1: {variance:.4e} eV^2/nm^2")
print(f"  weighted coupling sum:     {weighted:.4e} eV^2/nm^2")
print(f"Largest |a_21| along x: {np.abs(all_a[:, 1, 0]).max():.4f} 1/nm")
print(f"Even potential: |a_12| {abs(a_even[0, 1]):.1e}, |a_13| {abs(a_even[0, 2]):.4f} 1/nm")
print(f"Separable V, E = {energy_sep:.2f} eV: largest mode mixing {off_sep:.1e}")
print(f"  T11 full grid {t_sep[0, 0]:.4f}, one-dimensional {t_line:.4f}")
print("Gate potential, transmission from mode 1 (T11, T21) and total:")
for energy, t_full, t_modes, t_plain in results:
    print(f" E = {energy:.2f} eV, open modes {len(t_full)}")
    for name, t in (("full grid", t_full), ("coupled", t_modes), ("uncoupled", t_plain)):
        print(f"  {name:9s} T11 {t[0, 0]:.4f} T21 {t[1, 0]:.4f} total {t.sum():.4f}")
print(f"Largest full-grid/coupled difference: {worst:.1e}")
print(f"Truncated coupled sets at E = {energies[-1]:.2f} eV:")
for count in (1, 2, 3, 5, 8):
    t = mode_space(count, energies[-1])
    print(f"  {count} modes: T11 {t[0, 0]:.4f}, all exits from mode 1 {t[:, 0].sum():.4f}")
print(f"Box {box_length:.0f} nm long, largest shift of 10 lowest levels:")
print(f"  1/mx varying by {100 * mass_variation:.0f}% across film: {1e3 * shift_varied:.3f} meV")
print(f"  tilted tensor, xz element {tilt:.1f}/m0: {1e3 * shift_tilted:.3f} meV")
print("Neglected effects (rough inputs):")
print(f"  SiO2 barrier {oxide_barrier} eV, mass {oxide_mass} m0: E1 {1e3*hard:.2f} -> {1e3*soft:.2f} meV")
print(f"  {oxide_thickness} nm SiO2: tunnelling factor {transparency:.1e}")
print(f"  nonparabolicity {alpha}/eV: k at {energies[-1]:.2f} eV times {k_factor:.3f}")
print(f"  kT at {temperature:.0f} K {1e3*kt:.1f} meV; source doping {doping:.0e} cm^-3")
print(f"  source Fermi level above subband 1: {1e3*(fermi-hard):.1f} meV")
print(f"  share of source electrons in other valleys: {light_share:.2f}")
print(f"  channel density {channel:.2e} cm^-2, its field {channel_field:.4f} MV/cm")
print(f"  mobility {mobility:.0f} cm2/Vs: free path {free_path:.1f} nm at {energies[1]:.2f} eV")
print(f"  band-to-band window with gap {gap} eV: {window:.3f} eV (negative: closed)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film thickness 5.0 nm; masses x 0.19, z 0.92 m0
Barrier U0 0.25 eV; gate field 0.5 MV/cm
Gaussian width 4.0 nm; full width at half height 6.66 nm
Lead subbands 1-4 (eV): [0.0163 0.0654 0.1471 0.2616]
Gate-centre subbands 1-4 (eV): [0.2348 0.3187 0.4037 0.5161]
Highest value of subband 1 along x: 0.2348 eV
At x = -3.0 nm: a_21 0.1245, a_31 0.0119 1/nm (moduli)
  b_11 -0.01566 1/nm^2
  variance of dV/dx, mode 1: 6.6576e-05 eV^2/nm^2
  weighted coupling sum:     6.6568e-05 eV^2/nm^2
Largest |a_21| along x: 0.1354 1/nm
Even potential: |a_12| 2.0e-15, |a_13| 0.0407 1/nm
Separable V, E = 0.22 eV: largest mode mixing 8.4e-29
  T11 full grid 0.3307, one-dimensional 0.3307
Gate potential, transmission from mode 1 (T11, T21) and total:
 E = 0.20 eV, open modes 3
  full grid T11 0.0615 T21 0.0199 total 0.1082
  coupled   T11 0.0615 T21 0.0199 total 0.1082
  uncoupled T11 0.1067 T21 0.0000 total 0.1074
 E = 0.24 eV, open modes 3
  full grid T11 0.2985 T21 0.1426 total 0.6256
  coupled   T11 0.2985 T21 0.1426 total 0.6256
  uncoupled T11 0.6119 T21 0.0000 total 0.6222
 E = 0.30 eV, open modes 4
  full grid T11 0.2836 T21 0.4198 total 1.2659
  coupled   T11 0.2837 T21 0.4197 total 1.2659
  uncoupled T11 0.9826 T21 0.0000 total 1.2652
Largest full-grid/coupled difference: 6.0e-05
Truncated coupled sets at E = 0.30 eV:
  1 modes: T11 0.9836, all exits from mode 1 0.9836
  2 modes: T11 0.2732, all exits from mode 1 0.7534
  3 modes: T11 0.2833, all exits from mode 1 0.7524
  5 modes: T11 0.2837, all exits from mode 1 0.7525
  8 modes: T11 0.2837, all exits from mode 1 0.7525
Box 20 nm long, largest shift of 10 lowest levels:
  1/mx varying by 40% across film: 1.593 meV
  tilted tensor, xz element 1.0/m0: 26.805 meV
Neglected effects (rough inputs):
  SiO2 barrier 3.1 eV, mass 0.5 m0: E1 16.35 -> 15.29 meV
  1.5 nm SiO2: tunnelling factor 5.1e-09
  nonparabolicity 0.5/eV: k at 0.30 eV times 1.069
  kT at 300 K 25.9 meV; source doping 1e+20 cm^-3
  source Fermi level above subband 1: 93.7 meV
  share of source electrons in other valleys: 0.53
  channel density 3.93e+10 cm^-2, its field 0.0030 MV/cm
  mobility 200 cm2/Vs: free path 13.9 nm at 0.24 eV
  band-to-band window with gap 1.1 eV: -0.725 eV (negative: closed)
ALL CHECKS PASSED
```
